# Appendix: Curvature correction to the Porod law

## 1. Premises and conventions

A porous solid is described as a finite body $M$ of uniform scattering-length density. The pores and the surroundings are empty, so the contrast $\Delta\rho$ equals the density of the solid. The following premises are used.

1. Scattering is single and elastic (first Born approximation), with scattering vector $\mathbf Q$ and $Q=|\mathbf Q|>0$.
2. The boundary of $M$ is a sharp, closed, infinitely differentiable surface of total area $S$. It has no edges, and it neither touches nor crosses itself.
3. There is a length $r_m>0$ with the following property. For each surface point $\mathbf s$, the part of the boundary closer to $\mathbf s$ than $r_m$ is a single sheet. This sheet is the graph of a smooth height function over the tangent plane at $\mathbf s$, and the distance from $\mathbf s$ grows with positive slope along each ray of that plane.

The intensity $I(Q)$ is the coherent differential cross-section per unit sample volume, averaged over all orientations of the body. The sample volume $V$ comprises solid and pores. The solid occupies the fraction $\eta$ of $V$.

The unit normal $\mathbf N$ points out of the solid. The principal curvatures $C_1$ and $C_2$ are positive for a solid sphere. Angle brackets $\langle\cdot\rangle$ denote the average over the surface area. The mean curvature is $H=(C_1+C_2)/2$ and the Gaussian curvature is $K=C_1C_2$.

The result to be derived is

$$
\bar I(Q)=\frac{2\pi(\Delta\rho)^2}{Q^4}\,\frac SV\left[1+\frac{B}{Q^2}+O(Q^{-4})\right],\qquad
B=\frac{\langle(C_1+C_2)^2\rangle}{4}+\frac{\langle(C_1-C_2)^2\rangle}{8},
\tag{1}
$$

where the bar denotes the removal of oscillations defined in Section 4.

## 2. The intensity as an integral over pairs of surface points

The scattering amplitude is $\Delta\rho\,A(\mathbf Q)$ with

$$
A(\mathbf Q)=\int_M e^{-i\mathbf Q\cdot\mathbf x}\,d^3x .
$$

The gradient of the exponential is $-i\mathbf Q\,e^{-i\mathbf Q\cdot\mathbf x}$. Integrating it over $M$ and applying the divergence theorem gives

$$
-i\mathbf Q\,A(\mathbf Q)=\oint \mathbf N(\mathbf s)\,e^{-i\mathbf Q\cdot\mathbf s}\,dA .
$$

The scalar product of this vector with its complex conjugate is

$$
Q^2|A(\mathbf Q)|^2=\oint\!\oint \mathbf N(\mathbf s)\cdot\mathbf N(\mathbf s')\,
e^{-i\mathbf Q\cdot(\mathbf s-\mathbf s')}\,dA\,dA' .
$$

A common rotation of the body leaves $\mathbf N\cdot\mathbf N'$ and the distance $d=|\mathbf s-\mathbf s'|$ unchanged. The orientational average therefore acts on the exponential alone and turns it into $\sin(Qd)/(Qd)$. Dividing by $Q^2V$ and multiplying by $(\Delta\rho)^2$ yields

$$
I(Q)=\frac{(\Delta\rho)^2}{VQ^2}\oint\!\oint \mathbf N\cdot\mathbf N'\,\frac{\sin Qd}{Qd}\,dA\,dA' .
$$

The pairs are now sorted by distance. Define

$$
G(r)=\frac1S\iint_{|\mathbf s-\mathbf s'|\le r}\mathbf N\cdot\mathbf N'\,dA\,dA' .
\tag{2}
$$

With $dG(r)$ as the contribution of pairs at distances between $r$ and $r+dr$, the intensity becomes

$$
Q^3I(Q)=(\Delta\rho)^2\,\frac SV\int_0^\infty\frac{\sin Qr}{r}\,dG(r).
\tag{3}
$$

The integral ends at the largest diameter of the body.

## 3. Small distances: projected area and curvature

### Reduction to a projected area

Fix $\mathbf s$ and take it as the origin. Let $x,y$ be Cartesian coordinates in the tangent plane along the principal directions, and let $h(x,y)$ be the height of the surface above that plane, counted along the inward normal. By premise 3 this describes the whole boundary within the distance $r_m$.

The area element of the graph and the cosine between its normal and the normal at $\mathbf s$ are

$$
dA'=\sqrt{1+|\nabla h|^2}\,dx\,dy,\qquad
\mathbf N\cdot\mathbf N'=\frac1{\sqrt{1+|\nabla h|^2}} .
$$

The square roots cancel in the product:

$$
\mathbf N\cdot\mathbf N'\,dA'=dx\,dy .
$$

For $r<r_m$ the inner integral in (2) is thus the area $a(\mathbf s,r)$ of the projection onto the tangent plane of that part of the surface which lies within the distance $r$ of $\mathbf s$.

### Expansion of the projected area

Use polar coordinates $x=u\cos\theta$, $y=u\sin\theta$. The rim of the projected region is the curve $u(r,\theta)$ on which

$$
u^2+h^2=r^2,
\tag{4}
$$

and the enclosed area is

$$
a(\mathbf s,r)=\frac12\int_0^{2\pi}u(r,\theta)^2\,d\theta .
$$

Near the origin the height has the Taylor expansion

$$
h=\tfrac12\kappa(\theta)u^2+c(\theta)u^3+O(u^4),\qquad
\kappa(\theta)=C_1\cos^2\theta+C_2\sin^2\theta ,
$$

where $c(\theta)$ collects the third derivatives of $h$. Its square is

$$
h^2=\tfrac14\kappa^2u^4+\kappa c\,u^5+O(u^6).
$$

Equation (4) gives $u^2=r^2+O(r^4)$ to lowest order. Inserting this into $h^2$ produces

$$
u^2=r^2-\tfrac14\kappa^2r^4-\kappa c\,r^5+O(r^6).
$$

A rotation of $\theta$ by $\pi$ reverses $x$ and $y$. It leaves $\kappa$ unchanged and reverses the sign of $c$. The $r^5$ term therefore integrates to zero, and

$$
a(\mathbf s,r)=\pi r^2-\frac{r^4}{8}\int_0^{2\pi}\kappa(\theta)^2\,d\theta+O(r^6).
\tag{5}
$$

The same symmetry removes every odd power. Equation (4) reads $r=u\sqrt{1+(h/u)^2}$, where $h/u$ is smooth and vanishes at $u=0$. This relation defines $r$ as a smooth function of $u$ for both signs of $u$, with unit slope at $u=0$, so it can be inverted smoothly. Since $(-u,\theta)$ and $(u,\theta+\pi)$ denote the same point of the plane, the inverse obeys

$$
u(-r,\theta)=-u(r,\theta+\pi).
$$

Squaring and integrating over a full turn shows that $a(\mathbf s,r)$ is an even function of $r$.

### The angular average

The normal curvature can be written as

$$
\kappa(\theta)=\frac{C_1+C_2}{2}+\frac{C_1-C_2}{2}\cos2\theta .
$$

In the square, the mixed term averages to zero over a full turn and $\cos^22\theta$ averages to $1/2$. Hence

$$
\frac1{2\pi}\int_0^{2\pi}\kappa^2\,d\theta=\frac{(C_1+C_2)^2}{4}+\frac{(C_1-C_2)^2}{8}.
$$

Averaging (5) over all surface points then gives, with $B$ as defined in (1),

$$
G(r)=\pi r^2-\frac{\pi}{4}B\,r^4+O(r^6),
\tag{6}
$$

and, by differentiation,

$$
\frac{G'(r)}{r}=2\pi\left(1-\frac B2r^2\right)+O(r^4).
\tag{7}
$$

Both functions are even in $r$.

## 4. Large scattering vectors

### Definition of the oscillation average

Singular behaviour of $G$ at a finite distance $D$ adds terms to $I(Q)$ that oscillate as $\sin QD$ or $\cos QD$. They are separated from the contribution of $r=0$ by an average over $Q$.

Choose a smooth function $w(r)$ that equals 1 for $0\le r\le r_m/2$ and vanishes for $r\ge 3r_m/4$. Define the even weight

$$
g(q)=\frac1\pi\int_0^\infty w(r)\cos(qr)\,dr,\qquad
\int_{-\infty}^{\infty}g(q)\cos(qr)\,dq=w(r).
$$

The second relation at $r=0$ shows that $g$ has unit integral. With $I$ continued as an even function of $Q$, the averaged intensity is defined by

$$
Q^3\bar I(Q)=\int_{-\infty}^{\infty}g(q)\,(Q+q)^3I(Q+q)\,dq .
$$

Insert (3) and expand $\sin[(Q+q)r]=\sin Qr\cos qr+\cos Qr\sin qr$. The second term is odd in $q$ and drops out. The first term acquires the factor $w(r)$:

$$
Q^3\bar I(Q)=(\Delta\rho)^2\,\frac SV\int_0^{r_m}F(r)\sin Qr\,dr,\qquad
F(r)=w(r)\,\frac{G'(r)}{r}.
\tag{8}
$$

The average has removed all distances beyond $3r_m/4$, and $F$ is smooth on the remaining range.

### Integration by parts

The function $F$ and all its derivatives vanish at the upper limit. Two integrations by parts give

$$
\int_0^{r_m}F\sin Qr\,dr=\frac{F(0)}{Q}-\frac1{Q^2}\int_0^{r_m}F''\sin Qr\,dr .
$$

Applying the same identity to $F''$, and then once more to the remaining integral over the fourth derivative, yields

$$
\int_0^{r_m}F\sin Qr\,dr=\frac{F(0)}{Q}-\frac{F''(0)}{Q^3}+O(Q^{-5}).
$$

Because $w=1$ near the origin, (7) supplies $F(0)=2\pi$ and $F''(0)=-2\pi B$. Therefore

$$
\int_0^{r_m}F\sin Qr\,dr=\frac{2\pi}{Q}+\frac{2\pi B}{Q^3}+O(Q^{-5}).
$$

Substitution into (8) and division by $Q^3$ give (1).

## 5. The correlation function

The autocorrelation of the solid is

$$
\Gamma(\mathbf r)=\frac1V\int\chi(\mathbf x)\chi(\mathbf x+\mathbf r)\,d^3x ,
$$

where $\chi$ equals 1 in the solid and 0 elsewhere. Its orientational average is $\Gamma(r)$, with $\Gamma(0)=\eta$. Since $|A|^2/V$ is the Fourier transform of $\Gamma(\mathbf r)$,

$$
\frac{I(Q)}{(\Delta\rho)^2}=\frac{4\pi}{Q}\int_0^\infty r\,\Gamma(r)\sin Qr\,dr .
\tag{9}
$$

Consider the trial function

$$
\Gamma_1(r)=\frac{S}{4\pi V}\int_r^\infty\frac{G(t)}{t^2}\,dt .
$$

The integral of $\mathbf N$ over a closed surface is zero, so $G$ vanishes beyond the largest diameter. By (6), $G(t)/t^2$ is finite at $t=0$. Hence $\Gamma_1$ is continuous and vanishes at large $r$.

To find its transform, note that $r\sin Qr$ is the derivative of $(\sin Qr-Qr\cos Qr)/Q^2$, and that

$$
\frac{d}{dr}\,\frac{\sin Qr}{r}=-\frac{\sin Qr-Qr\cos Qr}{r^2}.
$$

Two integrations by parts, with vanishing boundary terms, give

$$
\frac{4\pi}{Q}\int_0^\infty r\,\Gamma_1\sin Qr\,dr
=-\frac{S}{VQ^3}\int_0^\infty G\,\frac{d}{dr}\!\left(\frac{\sin Qr}{r}\right)dr
=\frac{S}{VQ^3}\int_0^\infty\frac{\sin Qr}{r}\,dG(r).
$$

By (3) this equals $I/(\Delta\rho)^2$. Continuous functions with equal Fourier transforms are equal, so $\Gamma=\Gamma_1$ and

$$
\Gamma'(r)=-\frac{S}{4\pi V}\,\frac{G(r)}{r^2}.
$$

Inserting (6) and integrating from $r=0$,

$$
\Gamma(r)=\eta-\frac{S}{4V}\left(r-\frac{B}{12}r^3\right)+O(r^5).
\tag{10}
$$

The $r^2$ term is absent. It is also absent from the normalised function $\gamma(r)=[\Gamma(r)-\eta^2]/[\eta(1-\eta)]$, which differs from $\Gamma$ by a constant shift and a constant factor.

## 6. Spheres and cylinders

For a sphere of radius $R$, $C_1=C_2=1/R$ and $B=1/R^2$. The correction in (1) is $1/(QR)^2$. Direct integration confirms it. The amplitude of the sphere is

$$
A=\frac{4\pi}{Q^3}(\sin QR-QR\cos QR).
$$

The non-oscillating part of the squared bracket is $(1+Q^2R^2)/2$. With $S=4\pi R^2$ this gives

$$
\frac{(\Delta\rho)^2}{V}\,\frac{8\pi^2(1+Q^2R^2)}{Q^6}
=\frac{2\pi(\Delta\rho)^2}{Q^4}\,\frac SV\left[1+\frac1{(QR)^2}\right].
$$

For a circular rod with smoothly rounded ends, the ends lose their weight in the area average as the length tends to infinity. The mantle has $C_1=1/R$ and $C_2=0$. Then $B=3/(8R^2)$, and the correction is $3/(8Q^2R^2)$.

## 7. Bicontinuous structures

Substituting $C_1+C_2=2H$ and $(C_1-C_2)^2=4H^2-4K$ into $B$ gives

$$
B=\frac{3\langle H^2\rangle-\langle K\rangle}{2}.
\tag{11}
$$

If $H=0$ everywhere, the two principal curvatures are opposite and $B=-\langle K\rangle/2=\langle C_1^2\rangle/2$. A surface without mean curvature thus has a positive correction unless it is flat.

The Gauss–Bonnet theorem for closed surfaces states that $S\langle K\rangle=2\pi X$, where $X$ is the Euler characteristic of the boundary. Let the solid be a network of $N_n$ nodes joined by ligaments, without enclosed voids. The surface of a node at which $z_j$ ligaments meet is a sphere with $z_j$ discs removed and contributes $2-z_j$ to $X$. The surface of a ligament is an open tube and contributes 0. The circles along which these pieces are joined also have Euler characteristic 0, so the contributions add. With the mean coordination $z$ and the node density $n=N_n/V$,

$$
X=N_n(2-z),\qquad \langle K\rangle=-\frac{2\pi n(z-2)}{S/V}.
\tag{12}
$$

For $H=0$ this leads to

$$
B\,\frac SV=\pi n(z-2).
$$

In a plot of $Q^4\bar I$ against $Q^{-2}$, the two terms of (1) form a straight line. Its intercept $2\pi(\Delta\rho)^2S/V$ measures the interfacial area. Its slope, $2\pi^2(\Delta\rho)^2n(z-2)$ for $H=0$, measures the connectivity of the network.

## 8. Numerical illustration: a model of nanoporous gold

Consider a model of bicontinuous nanoporous gold that satisfies the premises of Section 1. Its assumed parameters are an interfacial area per volume $S/V$ of 0.06 nm⁻¹, a node density $n$ of 6 × 10¹⁶ cm⁻³, a mean coordination $z$ of 3, and a root-mean-square mean curvature $\langle H^2\rangle^{1/2}$ of 0.01 nm⁻¹.

Equation (12) gives $\langle K\rangle$ = −0.00628 nm⁻². From $C_1^2+C_2^2=4H^2-2K$, the root-mean-square principal curvature is $\sqrt{2\langle H^2\rangle-\langle K\rangle}$ = 0.0805 nm⁻¹. The ratio of the root-mean-square mean curvature to this value is 0.124, which expresses how close the model is to zero mean curvature.

Equation (11) then yields $B$ = 0.00329 nm⁻². The term $3\langle H^2\rangle/2$ supplies 4.6 percent of it, and the Gaussian curvature supplies the rest.

If the curvature term is ignored, the quantity $Q^4\bar I/[2\pi(\Delta\rho)^2]$ is read as the area per volume. To the order of the two terms in (1), this apparent value is $(S/V)(1+B/Q^2)$:

| $Q$ (nm⁻¹) | $B/Q^2$ (percent) | Apparent $S/V$ (nm⁻¹) |
|---|---|---|
| 0.3 | 3.66 | 0.06219 |
| 0.5 | 1.32 | 0.06079 |
| 1.0 | 0.329 | 0.06020 |

The contrast of gold cancels from these ratios. To the order of the two terms in (1), the uncorrected Porod law overestimates the interfacial area of the model by 3.66 percent at $Q$ = 0.3 nm⁻¹.